**One-loop flow of the one-dimensional KPZ equation**

The program tests the renormalisation of the tension ν, noise strength D and nonlinear coefficient λ when modes near the cutoff Λ are eliminated. With g = λ²D/(ν³Λ), one loop gives equal relative shifts g/4π per unit of logarithmic length scale, a stable coupling g\* = 2π and dynamic exponent z = 3/2. The program asserts that quadrature of the raw diagrams agrees with the shell formula, that the real part of the tension shift equals the noise shift at a finite wave number and frequency, and that the tilt diagrams cancel. It also asserts the fixed point, its stability and the closed solution of the flow. A simulation of the truncated equation gives z = 1.46 with a sampling error of 0.03, and a slope spectrum 1.007 times the Gaussian value. Its long-wave tension is 1.47 times the one-loop estimate, so the amplitude is only approximate. For a rough model of lateral solid-phase epitaxy the output gives a crossover wavelength of 77 nm, which shifts to about 160 or 44 nm for a growth-speed anisotropy of +2 % or −2 %.

## Numerical verification

```python
# One-dimensional Kardar-Parisi-Zhang (KPZ) equation with modes |k| < cutoff:
#   dh/dt = nu h'' + (lam/2) (h')^2 + eta,  <eta eta> = 2 D delta(x) delta(t)
# Result under test: with g = lam^2 D/(nu^3 cutoff), one-loop elimination of modes gives
#   dln(nu)/dl = dln(D)/dl = g/(4 pi), lam fixed, dg/dl = g (1 - g/(2 pi)),
# hence a stable coupling g* = 2 pi, dynamic exponent z = 3/2, roughness exponent 1/2.
# nu: tension, D: noise strength, lam: nonlinearity, l: log of the length scale.
import numpy as np
from scipy import constants, fft
from scipy.integrate import solve_ivp, trapezoid
from scipy.optimize import brentq
from scipy.stats import norm, poisson

pi = np.pi
n_theta = 400
theta = (np.arange(n_theta) + 0.5) / n_theta * pi - pi / 2
gauss_x, gauss_w = np.polynomial.legendre.leggauss(60)


def frequency_grid(scale):
    """Nodes and weights for the integral over all frequencies, divided by 2 pi."""
    scale = np.atleast_1d(scale)[:, None]
    return scale * np.tan(theta), scale / np.cos(theta)**2 * (pi / n_theta) / (2 * pi)


def loop_corrections(k, omega, ranges, nu=1.0, D=1.0, lam=1.0):
    """Raw diagrams by quadrature: shifts of tension and noise from the given q ranges."""
    sigma, noise = 0.0, 0.0
    for low, high in ranges:
        q = (0.5 * (high + low) + 0.5 * (high - low) * gauss_x)[:, None]
        wq = 0.5 * (high - low) * gauss_w / (2 * pi)
        p = k - q
        f, wf = frequency_grid((nu * (q**2 + p**2) / 2).ravel())
        corr_q = 2 * D / (nu**2 * q**4 + f**2)
        corr_p = 2 * D / (nu**2 * p**4 + (omega - f)**2)
        green_p = 1 / (nu * p**2 - 1j * (omega - f))
        sigma += wq @ np.sum(-lam**2 * k * q**2 * p * corr_q * green_p * wf, axis=1)
        noise += wq @ np.sum(0.5 * lam**2 * q**2 * p**2 * corr_q * corr_p * wf, axis=1)
    return -sigma / k**2, noise / 2


def both_fast(k, low, high):
    return [(low + k, high), (-(high - k), -low)]


# Shell of finite width, small external wave number
k_small, low, high = 1e-4, 0.5, 1.0
d_nu, d_D = loop_corrections(k_small, 0.0, both_fast(k_small, low, high))
shell_formula = (1 / low - 1 / high) / (4 * pi)
assert abs(d_nu.real / shell_formula - 1) < 1e-3      # edge terms are of order k
assert abs(d_D / shell_formula - 1) < 1e-3
naive_nu, _ = loop_corrections(k_small, 0.0, [(low, high), (-high, -low)])
assert abs(naive_nu.real) < 1e-3 * shell_formula
mixed = [loop_corrections(k, 0.0, [(low, low + k), (-low, -(low - k))])[0].real
         for k in (0.002, 0.001)]
assert abs(mixed[0] / mixed[1] - 2) < 0.02

# Real part of the tension shift equals the noise shift at finite wave number and frequency
k_test, omega_test = 0.2, 0.7
finite_nu, finite_D = loop_corrections(k_test, omega_test, both_fast(k_test, low, high))
assert abs(finite_nu.real / finite_D - 1) < 1e-8

# Tilt response of a fast mode: two kinds of diagram must cancel
rate = 0.8
f, wf = frequency_grid(rate)
g0f = 1 / (rate - 1j * f)
same_line = np.sum(-2 * (g0f**2).real * 2 * abs(g0f)**2 * wf)
both_lines = np.sum(2 * abs(g0f)**4 * wf)
assert both_lines > 0.1 and abs(same_line + both_lines) < 1e-10

# Thin-shell coefficients from quadrature, then fixed point and stability
dl, k_tiny = 2e-3, 1e-6
thin = loop_corrections(k_tiny, 0.0, both_fast(k_tiny, np.exp(-dl / 2), np.exp(dl / 2)))
c_nu, c_D = thin[0].real / dl, thin[1] / dl
assert abs(4 * pi * c_nu - 1) < 2e-3 and abs(4 * pi * c_D - 1) < 2e-3


def beta(g):
    return g * (1 + c_D * g - 3 * c_nu * g)


g_star = brentq(beta, 1, 20)
slope_star = (beta(g_star + 1e-4) - beta(g_star - 1e-4)) / 2e-4
slope_zero = (beta(1e-6) - beta(-1e-6)) / 2e-6
z_loop = 2 - c_nu * g_star
assert abs(g_star / (2 * pi) - 1) < 5e-3 and abs(slope_star + 1) < 1e-5
assert slope_zero > 0 and abs(z_loop - 1.5) < 2e-3

# Direct simulation of the slope u = h' on a ring of length 2 pi; each member starts
# as a straight line with its own mean slope, drawn from Gaussian quantiles
sim_cut, n_grid, members = 32, 100, 96
ring = 2 * pi
sim_lam = np.sqrt(2 * pi * sim_cut)                   # nu = D = 1, coupling 2 pi
modes = np.arange(sim_cut + 1)
dt, burn_steps, run_steps, stride = 1.6e-4, 2500, 5000, 5
rng = np.random.default_rng(12)
decay = np.exp(-modes**2 * dt)
kick = np.sqrt((1 - decay**2) / ring / 2)
u = np.zeros((members, sim_cut + 1), complex)
u[:, 0] = norm.ppf((np.arange(members) + 0.5) / members) / np.sqrt(ring)


def advect(v):
    real_u = fft.irfft(v, n=n_grid, axis=1, norm="forward")
    square = fft.rfft(real_u**2, axis=1, norm="forward")[:, :sim_cut + 1]
    return 0.5j * sim_lam * modes * square


record = []
for step in range(burn_steps + run_steps):
    a1 = advect(u)
    a2 = advect(u + 0.5 * dt * a1)
    a3 = advect(u + 0.5 * dt * a2)
    a4 = advect(u + dt * a3)
    u = u + dt / 6 * (a1 + 2 * a2 + 2 * a3 + a4)
    xi = rng.standard_normal((2, members, sim_cut + 1))
    u = decay * u + kick * (xi[0] + 1j * xi[1])
    if step >= burn_steps and step % stride == 0:
        record.append(u[:, 1:9].copy())
record = np.array(record)
assert np.all(np.isfinite(record))
spectrum_ratio = np.mean(abs(record)**2) * ring
n_t = len(record)
power = abs(fft.fft(record, n=2 * n_t, axis=0))**2
auto = fft.ifft(power, axis=0)[:n_t].real / (n_t - np.arange(n_t))[:, None, None]


def correlation_times(chosen):
    c = auto[:, chosen].mean(axis=1)
    c = c / c[0]
    times = []
    for j in range(c.shape[1]):
        stop = int(np.argmax(c[:, j] < 0.05))
        times.append(trapezoid(c[:stop + 1, j], dx=stride * dt))
    return np.array(times)


k_fit = np.arange(2, 9)
tau = correlation_times(slice(None))
z_sim = -np.polyfit(np.log(k_fit), np.log(tau[1:]), 1)[0]
z_groups = [-np.polyfit(np.log(k_fit), np.log(correlation_times(slice(i, None, 4))[1:]), 1)[0]
            for i in range(4)]
z_error = np.std(z_groups, ddof=1) / 2
amp_sim = np.mean(1 / (k_fit**1.5 * tau[1:])) / sim_lam
amp_loop = 1 / np.sqrt(2 * pi)
# Tolerances allow for sampling noise and for the finite ratio of cutoff to k
assert abs(spectrum_ratio - 1) < 0.06
assert abs(z_sim - 1.5) < 0.12
assert 0.5 < amp_sim / amp_loop < 2

# Example: lateral solid-phase epitaxy, rough round parameters; nm, s, eV, K
T, speed, thick, volume, gamma, drive = 850.0, 1.0, 5.0, 0.02, 2.0, 0.1
kT = constants.k * T / constants.e
x = drive / kT
nu = speed * gamma * volume / (kT * np.expm1(x))
D = speed * volume / (2 * thick) / np.tanh(x / 2)
lam = speed


def front_speed(curvature):
    return speed * np.expm1(-(drive - gamma * volume * curvature) / kT) / np.expm1(-x)


assert abs(-(front_speed(1e-4) - front_speed(-1e-4)) / 2e-4 / nu - 1) < 1e-6
counts = np.arange(80)
p_on, p_off = poisson.pmf(counts, 6), poisson.pmf(counts, 6 * np.exp(-x))
diff = counts[:, None] - counts
joint = p_on[:, None] * p_off
mean_net = np.sum(diff * joint)
var_net = np.sum(diff**2 * joint) - mean_net**2
assert abs(var_net / mean_net / (2 * D * thick / (speed * volume)) - 1) < 1e-8

cut = pi / thick
g0 = lam**2 * D / (nu**3 * cut)
k_cross = g0 * cut / (2 * pi)
wave_cross = 2 * pi / k_cross


def tension(k):
    return nu * np.sqrt(1 + g0 * (cut / k - 1) / (2 * pi))


def flow(l, y):
    g = lam**2 * np.exp(y[1] - 3 * y[0]) / (cut * np.exp(-l))
    return [c_nu * g, c_D * g]


sol = solve_ivp(flow, (0, 8), [np.log(nu), np.log(D)], rtol=1e-9, atol=1e-11)
assert abs(np.exp(sol.y[0, -1]) / tension(cut * np.exp(-8)) - 1) < 2e-3
assert abs(np.exp(sol.y[1, -1] - sol.y[0, -1]) / (D / nu) - 1) < 2e-3

segment = 1000.0
n_modes = np.arange(1, int(cut * segment / (2 * pi)) + 1)
width = np.sqrt(2 / segment * np.sum(D / nu / (2 * pi * n_modes / segment)**2))
assert abs(width / np.sqrt(D / nu * segment / 12) - 1) < 0.01

# Neglected effects
slope_rms = np.sqrt(D / nu * cut / pi)
s_nodes, s_weights = np.polynomial.hermite_e.hermegauss(40)
s = slope_rms * s_nodes
steep = 1 - np.sum(s_weights * (np.sqrt(1 + s**2) - 1)) / np.sum(s_weights * s**2 / 2)


def lam_anisotropic(eps):
    def vertical(slope):
        angle = np.arctan(slope)
        return speed * (1 + eps * np.cos(4 * angle)) / (1 + eps) * np.sqrt(1 + slope**2)
    step = 1e-3
    return (vertical(step) - 2 * vertical(0.0) + vertical(-step)) / step**2


lam_plus, lam_minus = lam_anisotropic(0.02), lam_anisotropic(-0.02)
assert abs(lam_plus - speed * (1 - 16 * 0.02 / 1.02)) < 1e-3
atom = volume**(1 / 3)
D_sheet = D * thick
q_lo, q_hi = pi / thick, pi / atom
q = 0.5 * (q_hi + q_lo) + 0.5 * (q_hi - q_lo) * gauss_x
f, wf = frequency_grid(nu * q**2)
loop_f = np.sum((2 * D_sheet / (nu**2 * q[:, None]**4 + f**2))**2 * wf, axis=1)
fine_noise = np.sum(0.5 * (q_hi - q_lo) * gauss_w * q / (2 * pi)
                    * 0.25 * lam**2 * q**4 * loop_f) / D_sheet
assert abs(fine_noise / (lam**2 * D_sheet / (8 * pi * nu**3) * np.log(q_hi / q_lo)) - 1) < 1e-6
barrier = 2.7
drift = np.exp(barrier / kT * (1 - T / (T + 1))) - 1
t_cross = 1 / (tension(k_cross) * k_cross**2)
nucleation = 2 / (thick * wave_cross * speed * t_cross**2) * 1e21

print(f"Shell 0.5-1, nu=D=lam=1: tension shift {d_nu.real:.6f}, noise shift {d_D:.6f}")
print(f"Shell formula (1/low-1/high)/(4 pi): {shell_formula:.6f}")
print(f"Tension shift if only q is kept in the shell: {naive_nu.real:.1e}")
print(f"Mixed-pair tension shift at k=0.002, 0.001: {mixed[0]:.3e}, {mixed[1]:.3e}")
print(f"k={k_test}, omega={omega_test}: Re tension shift {finite_nu.real:.8f}, noise {finite_D:.8f}")
print(f"Tilt diagrams, rate {rate}: same line {same_line:.6f}, both lines {both_lines:.6f}")
print(f"4 pi x thin-shell coefficients: tension {4*pi*c_nu:.5f}, noise {4*pi*c_D:.5f}")
print(f"Fixed coupling {g_star:.4f}; 2 pi = {2*pi:.4f}; one-loop z {z_loop:.4f}")
print(f"Flow slope at g=0: {slope_zero:.4f}; at fixed point: {slope_star:.4f}")
print(f"Simulation: cutoff {sim_cut}, ring length {ring:.4f}, members {members}, nu=D=1")
print(f"Simulation: lam {sim_lam:.3f}, time step {dt:.1e}, recorded time {run_steps*dt:.2f}")
print(f"Simulated slope spectrum / Gaussian value, k=1-8: {spectrum_ratio:.3f}")
print("Correlation times k=2,4,8: " + ", ".join(f"{tau[k-1]:.5f}" for k in (2, 4, 8)))
print(f"Simulated z, k=2-8: {z_sim:.3f}, sampling error {z_error:.3f}")
print(f"nu_eff sqrt(k)/(lam sqrt(D/nu)): simulation {amp_sim:.3f}, one loop {amp_loop:.3f}")
print(f"Amplitude ratio simulation / one loop: {amp_sim/amp_loop:.2f}")
print(f"Example: temperature {T:.0f} K, kT {kT:.5f} eV, drive {drive} eV, drive/kT {x:.3f}")
print(f"Front speed {speed} nm/s, thickness {thick} nm, atomic volume {volume} nm^3")
print(f"Interface energy {gamma} eV/nm^2")
print(f"Tension nu {nu:.4f} nm^2/s; noise D {D:.5f} nm^3/s; lam {lam:.3f} nm/s")
print(f"D/nu {D/nu:.5f} nm; cutoff {cut:.4f} 1/nm; initial coupling {g0:.4f}")
print(f"Crossover wave number {k_cross:.5f} 1/nm; wavelength {wave_cross:.1f} nm")
for wavelength in (50, 200, 1000):
    k = 2 * pi / wavelength
    print(f"Wavelength {wavelength} nm: tension {tension(k):.4f} nm^2/s, ratio {tension(k)/nu:.3f}")
    print(f"  relaxation time bare {1/(nu*k*k):.0f} s, running {1/(tension(k)*k*k):.0f} s")
print(f"Rms roughness of a {segment:.0f} nm periodic segment: {width:.3f} nm")
print(f"Rms slope from modes below the cutoff {slope_rms:.4f}; steep-slope loss of nonlinear term {100*steep:.3f} %")
print(f"Anisotropy +2 %, -2 %: lam {lam_plus:.3f}, {lam_minus:.3f} nm/s")
print(f"  crossover wavelength {wave_cross*(lam/lam_plus)**2:.1f}, "
      f"{wave_cross*(lam/lam_minus)**2:.1f} nm")
print(f"Atomic length {atom:.3f} nm; rough small-slope estimate of noise gain from finer 2D modes {100*fine_noise:.1f} %")
print(f"Speed change for 1 K at a rough {barrier} eV barrier: {100*drift:.2f} %")
print(f"Relaxation time at crossover {t_cross:.0f} s; front advance {speed*t_cross:.0f} nm")
print(f"Nucleation rate for one nucleus in the swept area, crystallite growth ignored: {nucleation:.2e} cm^-3 s^-1")
print("tests ok")
```

It prints:

```
Shell 0.5-1, nu=D=lam=1: tension shift 0.079558, noise shift 0.079558
Shell formula (1/low-1/high)/(4 pi): 0.079577
Tension shift if only q is kept in the shell: 1.9e-09
Mixed-pair tension shift at k=0.002, 0.001: 6.366e-04, 3.183e-04
k=0.2, omega=0.7: Re tension shift 0.03003833, noise 0.03003833
Tilt diagrams, rate 0.8: same line -0.976563, both lines 0.976562
4 pi x thin-shell coefficients: tension 0.99950, noise 0.99950
Fixed coupling 6.2863; 2 pi = 6.2832; one-loop z 1.5000
Flow slope at g=0: 1.0000; at fixed point: -1.0000
Simulation: cutoff 32, ring length 6.2832, members 96, nu=D=1
Simulation: lam 14.180, time step 1.6e-04, recorded time 0.80
Simulated slope spectrum / Gaussian value, k=1-8: 1.007
Correlation times k=2,4,8: 0.04167, 0.01482, 0.00553
Simulated z, k=2-8: 1.464, sampling error 0.028
nu_eff sqrt(k)/(lam sqrt(D/nu)): simulation 0.585, one loop 0.399
Amplitude ratio simulation / one loop: 1.47
Example: temperature 850 K, kT 0.07325 eV, drive 0.1 eV, drive/kT 1.365
Front speed 1.0 nm/s, thickness 5.0 nm, atomic volume 0.02 nm^3
Interface energy 2.0 eV/nm^2
Tension nu 0.1872 nm^2/s; noise D 0.00337 nm^3/s; lam 1.000 nm/s
D/nu 0.01801 nm; cutoff 0.6283 1/nm; initial coupling 0.8175
Crossover wave number 0.08175 1/nm; wavelength 76.9 nm
Wavelength 50 nm: tension 0.2309 nm^2/s, ratio 1.233
  relaxation time bare 338 s, running 274 s
Wavelength 200 nm: tension 0.3489 nm^2/s, ratio 1.863
  relaxation time bare 5411 s, running 2904 s
Wavelength 1000 nm: tension 0.6976 nm^2/s, ratio 3.726
  relaxation time bare 135287 s, running 36312 s
Rms roughness of a 1000 nm periodic segment: 1.221 nm
Rms slope from modes below the cutoff 0.0600; steep-slope loss of nonlinear term 0.268 %
Anisotropy +2 %, -2 %: lam 0.686, 1.327 nm/s
  crossover wavelength 163.2, 43.7 nm
Atomic length 0.271 nm; rough small-slope estimate of noise gain from finer 2D modes 29.8 %
Speed change for 1 K at a rough 2.7 eV barrier: 4.43 %
Relaxation time at crossover 584 s; front advance 584 nm
Nucleation rate for one nucleus in the swept area, crystallite growth ignored: 1.52e+13 cm^-3 s^-1
tests ok
```
